# Counting stationary points: the Morse rule, from a surface cell to H on Pt(111)

The nondegenerate stationary points of an energy surface are minima, saddles and maxima. The problems below derive the rule that a complete list of them must obey, and then apply it to an H adatom on Pt(111).

**Conventions.** The energy $E$ is a smooth function on a closed configuration space $M$ (compact, without boundary) of dimension $d$. A stationary point has zero gradient. It is nondegenerate if its Hessian has no zero eigenvalue, and its index $k$ is the number of negative Hessian eigenvalues. $n_k$ is the number of stationary points of index $k$. For a periodic system, points that differ by a lattice vector count once. All stationary points are taken as nondegenerate until Problem 8.

## Problem 1. The gradient around one stationary point

In two dimensions, follow the gradient once counterclockwise around a small loop that encloses one stationary point. How many turns does the gradient make?

**Solution.** Take axes along the Hessian eigenvectors, with eigenvalues $\lambda_1,\lambda_2$. On a small circle the gradient is, to leading order, proportional to $(\lambda_1\cos t,\ \lambda_2\sin t)$. The higher orders cannot make it vanish on a small enough circle, so they leave the integer number of turns unchanged. The number of turns is

$$W=\frac1{2\pi}\int_0^{2\pi}\frac{\lambda_1\lambda_2\,dt}{\lambda_1^2\cos^2t+\lambda_2^2\sin^2t}=\frac{\lambda_1\lambda_2}{|\lambda_1\lambda_2|}=(-1)^k .$$

A minimum and a maximum give $+1$, and a saddle gives $-1$.

## Problem 2. The sum rule for a surface cell

Show that a periodic energy $E(x,y)$ obeys $n_0-n_1+n_2=0$ per cell.

**Solution.** Nondegenerate stationary points are isolated, so a compact cell holds finitely many. Shift the cell so that none lies on its edge. Remove a small disc around each one. The gradient does not vanish in what is left, so its number of turns along the outer edge equals the sum of its turns around the discs, which is $n_0-n_1+n_2$ by Problem 1.

Opposite edges carry the same gradient, because $E$ is periodic, and are traversed in opposite directions. Their contributions cancel. The outer number of turns is zero, and

$$n_0-n_1+n_2=0 .$$

## Problem 3. The rule in any dimension

Let $b_k$ be the Betti numbers of $M$: the number of independent $k$-dimensional cycles that bound nothing, counted with coefficients in a field. Let $\chi=\sum_k(-1)^kb_k$ be the Euler characteristic. Show that

$$\sum_{k=0}^d(-1)^kn_k=\chi,\qquad n_k\ge b_k .$$

**Solution.** Flood the landscape: consider the set of configurations with energy at most $\varepsilon$, and raise $\varepsilon$. If two stationary energies coincide, a small change of $E$ near the points separates them without altering any index.

Morse's theorem states that, up to continuous deformation, the flooded set changes when $\varepsilon$ passes a stationary energy, and that a point of index $k$ then attaches a $k$-dimensional cell along its boundary. There are two cases:

- The boundary of the cell already bounds something in the flooded set. The cell closes a new $k$-cycle, and $b_k$ of the flooded set rises by 1.
- The boundary does not yet bound anything. The cell fills it, and $b_{k-1}$ falls by 1.

Let $p_k$ points of index $k$ be of the first kind and $m_k$ of the second. The flood starts from the empty set and ends with $M$, so

$$n_k=p_k+m_k,\qquad b_k=p_k-m_{k+1}\quad\Rightarrow\quad n_k-b_k=m_k+m_{k+1}\ge0 .$$

This is the inequality. In the alternating sum of $n_k-b_k$ each $m_k$ with $1\le k\le d$ appears twice with opposite signs. The end terms vanish: $m_0=0$, since a minimum has no boundary to fill, and $m_{d+1}=0$, since no index exceeds $d$. This gives the sum rule.

## Problem 4. Surface cell, bulk cell, sphere

Evaluate the rule for one atom in a two-dimensional periodic cell, for one atom in a three-dimensional periodic cell, and for a direction in space.

**Solution.** A periodic cell with opposite faces identified is a torus, a product of $d$ circles. A circle has $b_0=b_1=1$. By the Künneth theorem the polynomials $\sum_kb_kt^k$ multiply, so the torus has

$$\sum_kb_kt^k=(1+t)^d,\qquad b_k=\binom dk,\qquad \chi=(1-1)^d=0 .$$

The sphere has $b_0=b_2=1$ and $b_1=0$.

| Space | Sum rule | Lower bounds |
|---|---|---|
| surface cell | $n_0-n_1+n_2=0$ | $n_0\ge1,\ n_1\ge2,\ n_2\ge1$ |
| bulk cell | $n_0-n_1+n_2-n_3=0$ | $n_0\ge1,\ n_1\ge3,\ n_2\ge3,\ n_3\ge1$ |
| sphere | $n_0-n_1+n_2=2$ | $n_0\ge1,\ n_2\ge1$ |

The torus bounds cannot be improved without further premises. The energy $-\sum_i\cos x_i$ is stationary where every $x_i$ is $0$ or $\pi$. Its Hessian is diagonal with entries $\cos x_i$, so the index is the number of coordinates equal to $\pi$, and $n_k=\binom dk$.

The sphere applies to the axis direction of a heteronuclear diatomic whose centre is held fixed. Three minima and two maxima then require three saddles.

In a bulk cell the energy may diverge to $+\infty$ at a host nucleus. If it rises strictly inward within a small ball, a smooth cap with a single maximum can replace it there, and the nucleus counts as one member of $n_3$.

## Problem 5. From all coordinates to two

An adatom has a height, and the slab atoms relax. Let $r=(x,y)$ be its lateral position and let $q$ collect all other free coordinates. Assume that for each $r$ there is a nondegenerate minimum $q^*(r)$ in $q$, that it varies smoothly with $r$, and that $E_{\rm red}(r)=E(r,q^*(r))$ has the period of the surface cell. Show that a stationary point has the same index in $E_{\rm red}$ as in the full energy.

**Solution.** Since $\partial_qE=0$ on the branch, the gradient of $E_{\rm red}$ is $\partial_rE$. The stationary points of $E_{\rm red}$ are therefore those of $E$ on the branch. Write the full Hessian in blocks $K_{rr},K_{rq},K_{qr},K_{qq}$. Differentiating $\partial_qE(r,q^*(r))=0$ gives $dq^*/dr=-K_{qq}^{-1}K_{qr}$, so the Hessian of $E_{\rm red}$ is

$$S=K_{rr}-K_{rq}K_{qq}^{-1}K_{qr}.$$

With the invertible matrix $L=\begin{pmatrix}1&0\\-K_{qq}^{-1}K_{qr}&1\end{pmatrix}$,

$$L^{T}KL=\begin{pmatrix}S&0\\0&K_{qq}\end{pmatrix}.$$

By Sylvester's law of inertia $K$ has as many negative eigenvalues as $S$ and $K_{qq}$ together, and $K_{qq}$ has none. A transition state found in the full space on this branch, with one negative eigenvalue, thus enters the surface-cell rule as one saddle.

## Problem 6. What symmetry adds on Pt(111)

Take an ideal unreconstructed Pt(111) slab, with a supercell that keeps the threefold axes. The premises of Problem 5 hold, and the branch $q^*$ shares the symmetry of the slab.

(a) Show that H has at least three saddles per $(1\times1)$ cell.

(b) A search reports minima at top, fcc and hcp, and three saddles near the bridges. Is the list complete?

**Solution.** (a) Let $Q$ be the rotation by $2\pi/3$. The number of its centres per cell is $|\det(1-Q)|=$ 3: the top, fcc and hcp sites. At a centre the gradient equals its own rotated copy, so it is zero. The Hessian there is also unchanged by $Q$, which makes it a multiple of the unit matrix. Its two eigenvalues are equal, so each centre is a minimum or a maximum and cannot be a saddle. Hence

$$n_1=n_0+n_2\ge3 .$$

Any other stationary point is carried by the rotations to two further points of the same index. Saddles therefore come in threes. The bridge midpoint is not a centre, so the threefold axes do not pin a saddle to it.

(b) The alternating sum is $3-3+0=0$, so the sum rule alone raises no alarm. The bound $n_2\ge1$ is violated. The three centres are occupied by minima, so maxima must lie elsewhere and come in threes: $n_2\ge3$. Then $n_1=n_0+n_2\ge6$. At least three maxima and three saddles are missing from the list.

## Problem 7. A complete count for a model of H on Pt(111)

Let $u,v$ be $2\pi$ times the fractional coordinates along two lattice vectors that enclose an angle $\pi/3$. Top is at $(0,0)$, fcc at $(2\pi/3,2\pi/3)$, hcp at $(4\pi/3,4\pi/3)$, and one bridge midpoint at $(\pi,\pi)$. As a model, take

$$E=E_0+A[\cos u+\cos v+\cos(u+v)]+B[\sin u+\sin v-\sin(u+v)] .$$

The energies relative to fcc are assumed: $\Delta=$ 30 meV for hcp and $T=$ 200 meV for top. Find all stationary points and check the rule.

**Solution.** *Parameters.* The brackets that multiply $A$ and $B$ have the values $(3,0)$ at top and $(-\tfrac32,\pm\tfrac{3\sqrt3}2)$ at fcc (upper sign) and hcp (lower sign). With the fcc energy set to zero,

$$A=\tfrac29\left(T-\tfrac12\Delta\right),\qquad B=-\frac{\Delta}{3\sqrt3},\qquad E_0=\tfrac13(T+\Delta),$$

so $A=$ 41.1 meV and $B=$ −5.77 meV. Put $A=C\cos\delta$ and $B=C\sin\delta$ with $C>0$. This gives $C=$ 41.5 meV and $\delta=$ −0.140 rad, and

$$E=E_0+C(\cos\alpha+\cos\beta+\cos\gamma),$$

$$\alpha=u-\delta,\quad\beta=v-\delta,\quad\gamma=-(u+v+\delta).$$

*Stationary points.* The two derivatives vanish when $\sin\alpha=\sin\beta=\sin\gamma$, while $\alpha+\beta+\gamma=-3\delta$. Angles with the same sine are equal or supplementary, modulo $2\pi$. Two cases remain:

- All three are equal: $\alpha=2\pi j/3-\delta$ with $j=0,1,2$. These are top, fcc and hcp.
- Two are equal and the third is their supplement: the equal ones are $\pi-3\delta$ and the third is $3\delta$. The three choices of the odd one out give $(u,v)=(\pi-2\delta,\pi-2\delta)$, $(4\delta,\pi-2\delta)$ and $(\pi-2\delta,4\delta)$.

*Indices.* The index does not depend on the choice of linear coordinates, so the Hessian in $u,v$ suffices. Its determinant is

$$C^2(\cos\alpha\cos\beta+\cos\beta\cos\gamma+\cos\gamma\cos\alpha).$$

In the second case this equals $-C^2\cos^23\delta<0$, so these points are saddles. In the first case it is $3C^2\cos^2\alpha>0$ and the trace is $-4C\cos\alpha$. For $|\delta|<\pi/6$, which holds here, $\cos\alpha$ is positive at top and negative at fcc and hcp.

The saddle energy is $E_0-C\cos3\delta$.

| Point | Index | Number per cell | Model energy above fcc (meV) |
|---|---|---|---|
| fcc | 0 | 1 | 0 |
| hcp | 0 | 1 | 30 |
| near bridge | 1 | 3 | 38.7 |
| top | 2 | 1 | 200 |

The count is $2-3+1=0$, and the number of saddles is the smallest that Problem 6 allows.

In this model the barrier is 38.7 meV from fcc to hcp and 8.74 meV back. Each saddle is displaced from its bridge midpoint towards hcp, the shallower minimum, by $3|\delta|/\pi=$ 0.133 of the distance between neighbouring fcc and hcp sites. The midpoint itself lies at 35.6 meV, below the saddle, so a single-point energy there underestimates both barriers.

## Problem 8. When the hcp minimum disappears

In the same model keep $T$ fixed and raise $\Delta$. At what $\Delta$ does the hcp minimum vanish, and what becomes of the count?

**Solution.** The determinant at the saddles vanishes at $\delta=-\pi/6$. There $\pi-2\delta=4\pi/3$, so the saddle between fcc and hcp has reached hcp, and by the threefold symmetry so have the other two. The condition $B/A=-1/\sqrt3$ gives

$$\Delta_c=\tfrac12T,$$

which is 100 meV for the assumed $T$.

Draw a fixed loop around hcp that encloses the three nearby saddles and no other stationary point. Before the merger the gradient makes $1-3=-2$ turns along it. This integer cannot change while no stationary point crosses the loop, so the merged point carries $-2$.

| Range of $\Delta$ | Minima | Saddles | Maxima | Sum of turns |
|---|---|---|---|---|
| $0\le\Delta<T/2$ | 2 | 3 | 1 | $2-3+1=0$ |
| $\Delta=T/2$ | 1 | one merged point | 1 | $1-2+1=0$ |
| $T/2<\Delta<2T$ | 1 | 3 | 2 | $1-3+2=0$ |

In the last row $\cos\alpha$ at hcp has become positive, so hcp is a maximum.

At $\Delta=T/2$ the cell has three stationary points and no nondegenerate saddle, so the bound $n_1\ge2$ fails. The premise of nondegeneracy is therefore needed. For a list of H sites on Pt(111) the checks are, in order: no Hessian eigenvalue is zero, the alternating sum vanishes, at least one maximum is present, and the saddles number three or a larger multiple of three.